\section*{Why a nonvolatile ferroelectric capacitor can lose its bit when read}

\section*{Question}

I am sizing a memory built from hafnium-zirconium oxide capacitors, each in series with one access transistor. To read a cell, the bit line is left floating at 0~V, the plate line is raised to 2.5~V, and a sense amplifier compares the bit-line voltage with a reference.

The film is rated for roughly $10^{10}$ switching cycles. My table of constants is written once and then only read, perhaps ten million times per second at the busiest address. Since the memory is nonvolatile, I assumed that reading leaves the polarization alone, so that the endurance limit concerns writes and my table is safe. A colleague says that the busiest cell could use up its rating in minutes. Who is right, and if reading does disturb the cell, could I not simply read more gently?

\section*{Answer}

Your colleague is right about a cell whose polarization opposes the read field. Nonvolatility is a property of the film at zero voltage, whereas a read applies a voltage. In this kind of cell, the signal you sense is the charge released when the stored polarization reverses.

\subsection*{What the film does at zero voltage and under a read}

Let the film voltage $v$ be the plate voltage minus the bit-line voltage. Call the state polarized along the read field ``0'' and the opposite state ``1''. I model the film as many domains, each of which reverses when $v$ passes its own threshold, positive in one direction and equal and negative in the other. The share of domains with threshold magnitude below $v$ is taken as
\begin{equation}
F(v)=\frac{(v/V_c)^k}{1+(v/V_c)^k},\qquad v\ge 0 .
\end{equation}
Half the domains have thresholds below the coercive voltage $V_c$, and a larger $k$ means a narrower spread.

At $v=0$ no threshold is passed, so both states persist without power. That is nonvolatility in this model, which leaves out slow thermal loss of polarization. It gives no protection once $v$ exceeds the thresholds.

\subsection*{Where the read signal comes from}

Besides its switchable polarization $P$, the film has a linear capacitance $C_F$, assumed equal in both states. With area $A$, its plate-side electrode carries the charge $AP+C_Fv$ and its bit-line-side electrode carries the opposite charge. The floating node consists of that second electrode and the bit line, of capacitance $C_{BL}$. Neglecting leakage, its total charge keeps the value it had before the pulse, when $v=0$, $V_{BL}=0$ and $P=P_i$:
\begin{equation}
C_{BL}V_{BL}-(AP+C_Fv)=-AP_i .
\end{equation}
Insert $v=V_P-V_{BL}$, where $V_P$ is the plate voltage, and write $\Delta P=P-P_i$:
\begin{align}
C_{BL}V_{BL}&=C_F(V_P-V_{BL})+A\,\Delta P,\\
V_{BL}&=\frac{C_FV_P+A\,\Delta P}{C_F+C_{BL}} .
\end{align}

A stored 0 already points along the field, so $\Delta P=0$. In a stored 1, a fraction $f$ of the polarization goes from $-P_r$ to $+P_r$, where $P_r$ is the remanent polarization, so $\Delta P=2P_rf$. Therefore
\begin{align}
V_0&=\frac{C_FV_P}{C_F+C_{BL}},\\
V_1-V_0&=\frac{2P_rA\,f}{C_F+C_{BL}} . \label{eq:signal}
\end{align}
The linear charge has cancelled. At fixed capacitances and $P_r$, the signal is proportional to the fraction of the stored 1 that has been reversed.

The fraction itself follows from the circuit, because the rising bit line takes voltage away from the film. If the plate rises slowly, the domains with thresholds below the final $v$ have reversed, so $f=F(v)$. Using $V_{BL}=V_P-v$ in the charge balance gives
\begin{equation}
v+\frac{C_Fv+2P_rA\,F(v)}{C_{BL}}=V_P . \label{eq:film}
\end{equation}
The left side increases with $v$, so there is one solution.

\subsection*{Numbers for your cell}

I take a thickness of 10~nm, an area of $0.10~\mu\mathrm{m}^2$, $P_r=20~\mu\mathrm{C/cm^2}$, a coercive field of 1.0~MV/cm (hence $V_c=1.0$~V), relative permittivity 30, $k=8$ and $C_{BL}=100$~fF. The permittivity gives $C_F=2.66$~fF. Since $1~\mu\mathrm{C/cm^2}=10~\mathrm{fC}/\mu\mathrm{m}^2$,
\begin{equation}
2P_rA=2\times200\times0.10~\mathrm{fC}=40~\mathrm{fC}.
\end{equation}
With $V_P=2.5$~V, equation~\eqref{eq:film} gives $v=2.05$~V and $f=0.997$. The two bit-line levels are then
\begin{align}
V_0&=\frac{2.66\times2.5}{102.66}~\mathrm{V}=0.065~\mathrm{V},\\
V_1&=V_0+\frac{40\times0.997}{102.66}~\mathrm{V}=0.453~\mathrm{V}.
\end{align}
The signal is 388~mV, and a reference midway between the levels lies at 0.259~V. The read is easy to sense because it has reversed nearly all of the stored 1.

Suppose that the plate now returns to zero with the bit line still floating, and nobody restores the cell. A second read gives a signal of about 1~mV above $V_0$. It falls far below the reference and is taken for a 0. The bit has survived in the sense amplifier, which is volatile, and no longer in the film.

\subsection*{Does the bit line put the polarization back?}

Partly, if its capacitance is small. When the plate returns to zero, the charged bit line stands at some voltage $u$ and the film sees $-u$. Domains with thresholds below $u$ return, leaving a fraction $f-F(u)$ reversed, and $u$ stays below the film voltage reached during the read, since otherwise every reversed domain would return and no charge would be left to hold $u$ above zero. The same charge balance, now with $V_P=0$, reads
\begin{align}
C_{BL}u&=-C_Fu+2P_rA\,[f-F(u)],\\
u&=\frac{2P_rA\,[f-F(u)]}{C_F+C_{BL}} .
\end{align}
For a fixed 2.5~V plate pulse and the same film, the results are:

\begin{center}
\begin{tabular}{cccc}
$C_{BL}$ (fF) & signal (V) & $f$ & left reversed\\
\hline
20 & 1.13 & 0.641 & 0.466\\
100 & 0.388 & 0.997 & 0.996\\
400 & 0.099 & 0.999 & 0.999
\end{tabular}
\end{center}

For a large bit-line capacitance, $v$ approaches $V_P$, the reversal approaches its largest value $F(V_P)$, and the signal falls as $1/C_{BL}$. At 20~fF, the bit line rises so far that the film voltage reaches only about 1.1~V and reversal is incomplete. The signal is nevertheless larger than at 100~fF, because the denominator of equation~\eqref{eq:signal} has shrunk by a larger factor than $f$. This gain does not continue indefinitely: as $C_{BL}$ tends to zero, both bit-line levels approach $V_P$ and the signal vanishes. At 20~fF a share $0.641-0.466=0.175$ returns by itself. Those domains have still reversed twice, so self-restoration does not lower their reversal count. The 20~fF row relies on the slow plate ramp. If the plate steps suddenly and all domains above threshold switch with one common time constant, the signal there rises to about 1.35~V with $f\approx0.76$, while at 100~fF it moves only from 388 to 389~mV.

\subsection*{Can you read more gently?}

A lower plate voltage reverses less, but it also gives less signal. Solving equation~\eqref{eq:signal} for $f$, a signal $S=50$~mV on your 100~fF bit line requires
\begin{equation}
f=\frac{S(C_F+C_{BL})}{2P_rA}
=\frac{0.050\times102.66}{40}=0.128 .
\end{equation}
Inverting $f=F(v)$ gives
\begin{equation}
v=V_c\left(\frac{f}{1-f}\right)^{1/k}=0.787~\mathrm{V},
\end{equation}
and equation~\eqref{eq:film} then gives $V_P=0.859$~V.

One such read leaves most of the polarization in place, but it cannot simply be repeated. The domains with the lowest thresholds have already reversed, and the same pulse reaches only a further 4\% of the domains on the second read, about 19\% in all after many reads. Three successive reads without restoration give 50, 16 and 6~mV above the level of a 0 read with the same pulse. Restoring the cell after each read brings the 50~mV back every time, but then the same 13\% of the domains, which supply the whole signal, go through a full cycle at every read, and the restore described below still applies $-2.5$~V. Whether partial switching lengthens the life of a real film depends on how its wear varies with field, which a reversal count does not decide. At a plate voltage of 0.3~V hardly any domain reverses, and the signal is 0.02~mV. In this model, a harmless pulse is also a blind one. The numbers of this section depend strongly on the assumed spread and ramp: with $k=4$ the 0.859~V pulse gives about 92~mV and the 0.3~V pulse about 2.7~mV, and with $k=8$ a sudden plate step turns the 50~mV into about 59~mV.

The loophole is the assumption that $C_F$ is equal in both states. If the two states differed by 10\% in capacitance, that difference alone would give about 6~mV at the full 2.5~V. A nondestructive read could use such a difference at a voltage too low to reverse domains, but the signal would be smaller still. Devices that sense something other than switched charge, such as a transistor with a ferroelectric gate, need a separate analysis.

\subsection*{What restoration costs}

After sensing, the amplifier drives the bit line to the supply voltage $V_{DD}=2.5$~V for a 1, or to ground for a 0, while the plate is still high. I assume that the word line is boosted enough for the access transistor to pass the full voltage. The plate then returns to zero.

For a 1, the film voltage goes from 2.05~V to $2.5-2.5=0$, and then to $0-2.5=-2.5$~V. This last voltage reverses the same domains back. For a 0, the film voltage rises to 2.5~V and then returns to zero, so nothing reverses. Reading a 1 therefore costs two reversals, one full bipolar cycle, for the fraction $f$.

If writes drive the cell directly, without reading it first, the mean number of reversals per domain is
\begin{equation}
n=2f\,R_1+F(V_{DD})\,W_c ,
\end{equation}
where $R_1$ counts reads that find a 1 and $W_c$ counts writes that change the bit. I tested this on a simulated random sequence of 62 reads, 25 of which found a 1, and 18 writes, 13 of which changed the bit. The formula predicts
\begin{equation}
n=2\times0.9968\times25+0.9994\times13=62.83,
\end{equation}
and counting the reversals of individual domains also gave 62.83. Counting writes alone would have given 12.99.

Now take your busiest cell, holding a 1 and read every 100~ns. Since $f$ is close to one, each read uses about one rated cycle:
\begin{equation}
t=10^{10}\times100~\mathrm{ns}=1000~\mathrm{s}\approx17~\mathrm{min}.
\end{equation}
For the same rating to last ten years, that cell may be read about 32 times per second on average. Reading it every 100~ns for ten years would require about $3\times10^{15}$ cycles. Spreading the reads evenly over 65\,536 rows stretches the 17 minutes to about 2.1 years. A small buffer that absorbs repeated reads of one address helps for the same reason: it reduces the number of times the capacitor itself is read. In an array, every cell on the selected word and plate line is read and restored whichever address was asked for, so the rate that matters is that of the busiest row. A ferroelectric reference capacitor holding a 1, or one of the two capacitors in a two-capacitor cell, cycles at every read regardless of the stored bit.

In this model, and without imprint, a cell holding a 0 accumulates no reversals from reading. It is not free of wear, however, since each read still applies a field of up to 2.5~MV/cm, against a rough breakdown field of 4~MV/cm. The reversal count does not describe damage from that stress.

\subsection*{How far to trust these numbers for a real film}

The film parameters are rough typical values for hafnium-zirconium oxide. The endurance is the least certain input, because it depends strongly on field, electrodes and processing, and the lifetime scales directly with it. The calculated signal is less sensitive to several other departures from the model. Raising all thresholds by 30\%, as a crude allowance for fast pulses, lowers it from 388 to 380~mV. Shifting the read thresholds up by 0.2~V, to represent imprint, gives 387~mV. Larger departures matter more: doubled thresholds give about 258~mV, an imprint of 0.8~V on both thresholds about 289~mV, and a wider spread with $k=4$ about 369~mV. Thermal noise on the bit line at 85~$^\circ$C is about 0.2~mV.

A more serious assumption is that $P_r$ stays constant. If fatigue halves it, the signal falls to 194.5~mV and a stored 1 produces
\begin{equation}
0.0647~\mathrm{V}+0.1945~\mathrm{V}=0.2592~\mathrm{V}.
\end{equation}
This is within 1~mV of the fixed reference level, so the sensing margin has practically vanished although half the polarization remains. This follows from placing the reference midway while $f$ is close to one: halving $P_r$ then halves the signal.

For your table, then, budget endurance by every activation of a row that holds stored 1s as well as by writes, and make sure that a restore already under way can finish if the supply fails. The values for the main parameter set are in the numerical output below.

\section*{Calculated quantities}
\begin{verbatim}
INPUTS (rough typical values)
thickness 10 nm, area 0.10 um2
Pr 20 uC/cm2, coercive field 1.0 MV/cm
relative permittivity 30, threshold shape k 8
supply 2.5 V, bit line 100 fF
coercive voltage Vc 1.00 V
film capacitance 2.656 fF
full switched charge 2 Pr A 40.0 fC
share of domains the supply can write 0.99935
READ OF A 1 FOR SEVERAL BIT LINES
C_bl fF | film V | reversed f | signal V | left erased
   20 | 1.075 | 0.6410 | 1.1317 | 0.4664
   50 | 1.629 | 0.9803 | 0.7446 | 0.9244
  100 | 2.047 | 0.9968 | 0.3884 | 0.9963
  200 | 2.270 | 0.9986 | 0.1971 | 0.9986
  400 | 2.384 | 0.9990 | 0.0992 | 0.9990
MAIN EXAMPLE
bit line for 0: 0.0647 V, for 1: 0.4531 V
reference 0.2589 V, signal 388.4 mV
second read without restore: signal 1.15 mV
GENTLE READ
signal wanted 50 mV: reversed f 0.1283
film 0.787 V, plate 0.859 V
three reads, no restore: 50.0, 16.4, 5.8 mV
plate at 0.3 V: signal 0.021 mV
REVERSALS IN A RANDOM SEQUENCE
reads 62, of which found a 1: 25
writes 18, of which changed the bit: 13
reversals per domain: counted 62.829
predicted 62.830, from writes alone 12.991
LIFETIME OF A 1 THAT IS ONLY READ
endurance 1e+10 cycles (rough)
read period 100 ns
time to use it up 1000 s = 16.7 min
read rate for ten years 31.7 per s
cycles needed for ten years 3.16e+15
reads spread over 65536 rows: 2.08 years
NEGLECTED EFFECTS
field 2.50 MV/cm, rough breakdown 4.0 MV/cm
sudden plate step: f 0.9983, upper bound 0.9992
thresholds 30% higher: f 0.9750, signal 379.9 mV
imprint of 0.2 V: f 0.9927, signal 386.8 mV
Pr halved by fatigue: signal 194.5 mV
10% capacitance difference: signal 6.29 mV
thermal noise at 358 K: 0.222 mV
leakage at 1e-03 A/cm2 in one period,
  relative to 2 Pr: 2.5e-06
\end{verbatim}
